# Closure time of a selectively grown stripe between stationary facets: test program

```python
"""Closure of a selectively grown stripe with inclined side facets.

Result under test: closure time T = L tan(a) / (4 F), when the facets do not
advance and all material arriving on them is incorporated on the flat top.
L: window width (nm); F: supplied thickness rate (nm/min);
a: angle between facet and substrate (rad); h: height of the flat top (nm);
w: width of the flat top (nm); H: height at closure (nm).
Extensions: p = fraction of facet arrivals that reaches the top,
R = normal growth rate of the facets (nm/min), m = largest top rate / F,
c = distance on each side from which the mask delivers material (nm).
"""
import random
import numpy as np
from scipy.integrate import quad, solve_ivp


def facet_angle(miller):
    """Angle between a cubic crystal plane and the (001) surface."""
    normal = np.array(miller, dtype=float)
    return np.arccos(normal[2] / np.linalg.norm(normal))


L = 2000.0
F = 20.0
a = facet_angle((1, 1, 1))
tan_a, sin_a, cos_a = np.tan(a), np.sin(a), np.cos(a)
T = L * tan_a / (4 * F)
H = L * tan_a / 2


def height(t):
    return H * (1 - np.sqrt(1 - t / T))


def top_width(h):
    return L - 2 * h / tan_a


def time_partial_transfer(p):
    if p == 1:
        return T
    if p == 0:
        return 2 * T
    return 2 * T * (1 - p + p * np.log(p)) / (1 - p) ** 2


def time_moving_facets(R):
    e = R / (2 * F * cos_a)
    s = np.sqrt(1 - 2 * e)
    return T * (1 - s) / (e * s)


def time_limited_top(m):
    return T * (1 + 1 / m**2)


def time_mask_collection(c):
    return T * L / (L + 2 * c)


# Random arrivals on a cross-section made of square cells.
# Parcels landing on the top stay; others reach it with probability p.
# Parcels landing on the mask beyond the collection distance are lost.
columns = 400
cell = L / columns


def simulate(p, c, rng):
    reach = c / cell
    field = columns + 4 * reach
    centres = np.arange(columns) + 0.5 - columns / 2
    arrivals, row = 0, 0
    history = []
    while True:
        half = columns / 2 - (row + 0.5) / tan_a
        places = int(np.sum(np.abs(centres) < half))
        if places == 0:
            break
        filled = 0
        while filled < places:
            arrivals += 1
            x = abs((rng.random() - 0.5) * field)
            if x > columns / 2 + reach:
                continue
            if x < half or rng.random() < p:
                filled += 1
        row += 1
        # Mean number of arrivals per minute is F * field / cell.
        history.append((row * cell, arrivals * cell / (F * field)))
    return np.array(history)


rng = random.Random(7)
ideal_run = simulate(1.0, 0.0, rng)
T_simulated = ideal_run[-1, 1]
assert abs(T_simulated / T - 1) < 0.005
# Height history: area filled below each height fixes the elapsed time.
predicted = T * (1 - (1 - np.minimum(ideal_run[:, 0] / H, 1)) ** 2)
assert np.max(np.abs(predicted - ideal_run[:, 1])) < 0.005 * T

# Tolerances cover the cell size and the scatter of random arrivals.
simulated_partial = {}
for p, tolerance in ((0.9, 0.01), (0.5, 0.015), (0.0, 0.04)):
    simulated_partial[p] = simulate(p, 0.0, rng)[-1, 1]
    ratio = simulated_partial[p] / time_partial_transfer(p)
    assert abs(ratio - 1) < tolerance
c_example = 100.0
T_collection_simulated = simulate(1.0, c_example, rng)[-1, 1]
assert abs(T_collection_simulated / time_mask_collection(c_example) - 1) < 0.015

# The slope of the height law must satisfy the material balance.
for fraction in (0.1, 0.5, 0.9):
    t = fraction * T
    dt = 1e-5 * T
    slope = (height(t + dt) - height(t - dt)) / (2 * dt)
    assert abs(slope * top_width(height(t)) / (F * L) - 1) < 1e-6


# Moving facets: follow the front from its local velocities.
def integrate_moving_facets(R):
    def width(h, t):
        return L + 2 * R * t / sin_a - 2 * h / tan_a

    def dt_dh(h, y):
        base = L + 2 * R * y[0] / sin_a
        return [width(h, y[0]) / (F * base - 2 * R * h / sin_a)]

    def closed(h, y):
        return width(h, y[0])

    closed.terminal = True
    closed.direction = -1
    run = solve_ivp(dt_dh, (0, 50 * H), [0.0], events=closed,
                    rtol=1e-9, atol=1e-9)
    assert run.status == 1
    return run.y_events[0][0][0]


R_limit = F * cos_a
R_example = 0.05 * F
for R in (R_example, 0.9 * R_limit):
    assert abs(integrate_moving_facets(R) / time_moving_facets(R) - 1) < 1e-5


# With a supply of F times the growing base width, the flat top must
# survive at and above the limiting facet rate F cos a.
def widths_in_time(R):
    def dh_dt(t, y):
        base = L + 2 * R * t / sin_a
        width = base - 2 * y[0] / tan_a
        return [(F * base - 2 * R * y[0] / sin_a) / width]

    run = solve_ivp(dh_dt, (0, 20 * T), [0.0], rtol=1e-9, atol=1e-7)
    assert run.success
    return L + 2 * R * run.t / sin_a - 2 * run.y[0] / tan_a


assert np.max(np.abs(widths_in_time(R_limit) / L - 1)) < 1e-5
widening = widths_in_time(1.2 * R_limit)
assert np.min(widening) > 0.9999 * L and widening[-1] > 2 * L

# Limited incorporation on the top: add the time spent at each height.
m_example = 10.0
h_switch = H * (1 - 1 / m_example)
T_limited = quad(
    lambda h: max(top_width(h) / (F * L), 1 / (m_example * F)),
    0, H, points=[h_switch])[0]
assert abs(T_limited / time_limited_top(m_example) - 1) < 1e-8

p_example = 0.9
mask_thickness = 50.0
a_113 = facet_angle((1, 1, 3))
T_113 = L * np.tan(a_113) / (4 * F)
h_half = height(T / 2)
w_half = top_width(h_half)


def change(time):
    return 100 * (time / T - 1)


print("INPUTS (rough typical values)")
print(f"window width L = {L:.0f} nm")
print(f"supplied thickness rate F = {F:.1f} nm/min")
print(f"{{111}} facet angle a = {np.degrees(a):.2f} degrees")
print(f"tan a = {tan_a:.4f}")
print("IDEAL CLOSURE")
print(f"closure time T = {T:.2f} min = {T * 60:.0f} s")
print(f"peak height H = {H:.1f} nm")
print(f"final cross-section = {L * H / 2:.0f} nm^2")
print(f"supplied cross-section per time = {F * L:.0f} nm^2/min")
print(f"simulated closure time = {T_simulated:.2f} min")
print(f"half time = {T / 2:.2f} min")
print(f"height at half time = {h_half:.1f} nm")
print(f"top width at half time = {w_half:.1f} nm")
print(f"top rate at half time = {F * L / w_half:.2f} nm/min")
print("INCOMPLETE TRANSFER")
for p in (p_example, 0.5, 0.0):
    t_p = time_partial_transfer(p)
    print(f"p = {p:.1f}: time = {t_p:.2f} min, change = {change(t_p):.1f} %")
    print(f"p = {p:.1f}: simulated time = {simulated_partial[p]:.2f} min")
print("MOVING FACETS")
t_R = time_moving_facets(R_example)
print(f"assumed facet rate R = {R_example:.2f} nm/min")
print(f"parameter e = {R_example / (2 * F * cos_a):.4f}")
print(f"closure time = {t_R:.2f} min, change = {change(t_R):.1f} %")
print(f"limiting facet rate F cos a = {R_limit:.2f} nm/min")
print("LIMITED TOP RATE")
print(f"assumed largest top rate = {m_example * F:.0f} nm/min")
print(f"top width when limit is reached = {top_width(h_switch):.0f} nm")
print(f"closure time = {T_limited:.2f} min, change = {change(T_limited):.1f} %")
print("MASK COLLECTION")
t_c = time_mask_collection(c_example)
print(f"assumed collection distance c = {c_example:.0f} nm")
print(f"closure time = {t_c:.2f} min, change = {change(t_c):.1f} %")
print(f"simulated closure time = {T_collection_simulated:.2f} min")
print("WINDOW FILLING AND OTHER FACETS")
print(f"assumed mask thickness = {mask_thickness:.0f} nm")
print(f"added filling time = {mask_thickness / F:.2f} min")
print(f"filling time / T = {100 * mask_thickness / F / T:.1f} %")
print(f"{{113}} facet angle = {np.degrees(a_113):.2f} degrees")
print(f"{{113}} closure time = {T_113:.2f} min, change = {change(T_113):.1f} %")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
window width L = 2000 nm
supplied thickness rate F = 20.0 nm/min
{111} facet angle a = 54.74 degrees
tan a = 1.4142
IDEAL CLOSURE
closure time T = 35.36 min = 2121 s
peak height H = 1414.2 nm
final cross-section = 1414214 nm^2
supplied cross-section per time = 40000 nm^2/min
simulated closure time = 35.36 min
half time = 17.68 min
height at half time = 414.2 nm
top width at half time = 1414.2 nm
top rate at half time = 28.28 nm/min
INCOMPLETE TRANSFER
p = 0.9: time = 36.60 min, change = 3.5 %
p = 0.9: simulated time = 36.61 min
p = 0.5: time = 43.40 min, change = 22.7 %
p = 0.5: simulated time = 43.54 min
p = 0.0: time = 70.71 min, change = 100.0 %
p = 0.0: simulated time = 70.16 min
MOVING FACETS
assumed facet rate R = 1.00 nm/min
parameter e = 0.0433
closure time = 37.83 min, change = 7.0 %
limiting facet rate F cos a = 11.55 nm/min
LIMITED TOP RATE
assumed largest top rate = 200 nm/min
top width when limit is reached = 200 nm
closure time = 35.71 min, change = 1.0 %
MASK COLLECTION
assumed collection distance c = 100 nm
closure time = 32.14 min, change = -9.1 %
simulated closure time = 32.09 min
WINDOW FILLING AND OTHER FACETS
assumed mask thickness = 50 nm
added filling time = 2.50 min
filling time / T = 7.1 %
{113} facet angle = 25.24 degrees
{113} closure time = 11.79 min, change = -66.7 %
done: every assertion held
```
